\section*{Variance of Stochastic Trace Estimators: Random Signs, Gaussian Vectors and Complex Phases}

\section{A two-by-two matrix}

Take the real symmetric matrix
\begin{equation}
A=\begin{pmatrix}2&1\\1&3\end{pmatrix},\qquad \operatorname{tr}A=5,
\end{equation}
and a vector $z=(z_1,z_2)$ whose entries are independent random signs, each $+1$ or $-1$ with probability $1/2$. Since $z_1^2=z_2^2=1$,
\begin{equation}
z^TAz=2z_1^2+3z_2^2+2z_1z_2=5+2z_1z_2 .
\end{equation}
The result is 7 or 3 with equal probability. Its mean is the trace, 5, and its variance is $2^2=4$. The two off-diagonal entries have squares that add up to $1+1=2$, and the variance is twice that sum. The diagonal contributes no noise because the square of a sign does not fluctuate.

Now let $z_1,z_2$ be independent real Gaussian numbers of mean 0 and variance 1. The squares fluctuate, with $\operatorname{Var}z_i^2=2$ (derived below). The three terms are uncorrelated, so the variance is $2^2\cdot2+3^2\cdot2+2^2\cdot1=30$. The mean is still 5.

Finally let $z_k=e^{i\theta_k}$ with independent uniform angles. Then $z^\dagger Az=5+2\cos(\theta_2-\theta_1)$. The mean square of the cosine is $1/2$, so the variance is $4\cdot\tfrac12=2$, half that of the signs.

\section{The estimator and its mean}

In stochastic electronic-structure methods the matrix $A$ is a function of the Hamiltonian, such as the density matrix. It is not stored; one can only apply it to a vector. The trace is then estimated from
\begin{equation}
X=z^\dagger Az=\sum_{ij}z_i^*A_{ij}z_j .
\end{equation}
Let $A$ be a fixed $n\times n$ Hermitian matrix, the matrix of a Hermitian operator in an orthonormal basis. Hermiticity makes $X$ real. The entries $z_i$ are independent and follow one common law with
\begin{equation}
E z_i=0,\quad E|z_i|^2=1,\quad s=E z_i^2,\quad \kappa=E|z_i|^4<\infty .
\end{equation}
Here $E$ is the average over the random vectors. For $i=j$ we have $E(z_i^*z_i)=1$. For $i\ne j$ independence gives $E(z_i^*z_j)=E(z_i^*)E(z_j)=0$. Therefore
\begin{equation}
E X=\sum_{ij}A_{ij}E(z_i^*z_j)=\sum_{ij}A_{ij}\delta_{ij}=\operatorname{tr}A .
\end{equation}
The estimator is unbiased for each law in this class.

\section{The variance}

Separate the diagonal terms from the rest. For $i<j$ define $w_{ij}=z_i^*A_{ij}z_j$. Hermiticity, $A_{ji}=A_{ij}^*$, makes the partner term $z_j^*A_{ji}z_i$ equal to $w_{ij}^*$. Hence
\begin{equation}
X-\operatorname{tr}A=\sum_iA_{ii}\left(|z_i|^2-1\right)+\sum_{i<j}\left(w_{ij}+w_{ij}^*\right).
\label{split}
\end{equation}
Each term has mean zero. The variance is the average of the square of this sum, and the products of two different terms average to zero:
\begin{itemize}
\item Two diagonal terms with $i\ne j$ are independent, and each has mean zero.
\item In the product of a diagonal term $k$ and a pair term $(i,j)$, at least one of $i,j$ differs from $k$. That index occurs in a single factor $z$ or $z^*$, whose mean is zero.
\item Two different pairs differ in at least one index, which again occurs in a single factor of mean zero.
\end{itemize}
Only the squares of the individual terms remain. For a diagonal term,
\begin{equation}
E\left(|z_i|^2-1\right)^2=\kappa-2\cdot1+1=\kappa-1 .
\label{diag}
\end{equation}
For a pair term,
\begin{equation}
(w_{ij}+w_{ij}^*)^2=2|w_{ij}|^2+2\operatorname{Re}w_{ij}^2 .
\end{equation}
Independence gives the two averages
\begin{align}
E|w_{ij}|^2&=|A_{ij}|^2E|z_i|^2E|z_j|^2=|A_{ij}|^2,\\
E w_{ij}^2&=A_{ij}^2\,E(z_i^{*2})\,E(z_j^2)=A_{ij}^2\,s^*s=|s|^2A_{ij}^2 .
\end{align}
The pair thus contributes $2|A_{ij}|^2+2|s|^2\operatorname{Re}A_{ij}^2$. Both quantities are unchanged when $i$ and $j$ are exchanged, so twice the sum over $i<j$ is the sum over all ordered pairs $i\neq j$:
\begin{equation}
\operatorname{Var}X=(\kappa-1)\sum_iA_{ii}^2+\sum_{i\ne j}\left[|A_{ij}|^2+|s|^2\operatorname{Re}A_{ij}^2\right].
\label{master}
\end{equation}

\section{Four laws}

Random signs have $\kappa=1$ and $s=1$. Writing $A_{ij}=u+iv$ gives $|A_{ij}|^2+\operatorname{Re}A_{ij}^2=(u^2+v^2)+(u^2-v^2)=2u^2$, so
\begin{equation}
V_{\rm sign}=2\sum_{i\ne j}(\operatorname{Re}A_{ij})^2 .
\label{sign}
\end{equation}
For real symmetric $A$ this is twice the sum of the squared off-diagonal entries, each pair being counted in both orders.

For real Gaussian entries of unit variance, integration by parts gives $E z^4=3E z^2=3$. So $\kappa=3$, $s=1$ and $\operatorname{Var}z^2=3-1=2$. The diagonal now enters with weight 2, and since $A_{ii}$ is real,
\begin{equation}
V_{\rm Gauss}=2\sum_{ij}(\operatorname{Re}A_{ij})^2 .
\end{equation}

Uniform phases $z=e^{i\theta}$ have $\kappa=1$, and $s=E e^{2i\theta}=0$. Thus
\begin{equation}
V_{\rm phase}=\sum_{i\ne j}|A_{ij}|^2 .
\label{phase}
\end{equation}

Circular complex Gaussian entries are $z=(x+iy)/\sqrt2$ with $x,y$ independent Gaussians of unit variance. Then $s=(1-1)/2+i\,E(xy)=0$ and $\kappa=E(x^4+2x^2y^2+y^4)/4=(3+2+3)/4=2$, which gives
\begin{equation}
V_{\rm cGauss}=\sum_{ij}|A_{ij}|^2 .
\end{equation}
The factor $1/\sqrt2$ matters in code: without it the estimate is on average twice the trace.

Continuous angles are not needed. Let $z$ be drawn uniformly from the $K$th roots of unity. Its mean vanishes for $K\ge2$, and
\begin{equation}
s=\frac1K\sum_{k=0}^{K-1}\left(e^{4\pi i/K}\right)^k .
\end{equation}
For $K\ge3$ the ratio of this geometric series is not 1 while its $K$th power is, so $s=0$ and Eq.~\eqref{phase} holds. For $K=2$ the ratio is 1, so $s=1$, which is the case of signs. The choice $K=4$, with entries $\pm1,\pm i$, is convenient in practice.

\section{Which law is better}

Equation~\eqref{diag} shows that $\kappa-1$ is an average of a square, so $\kappa\ge1$. Every real law in our class has $s=1$, so real laws differ only in the diagonal term. Signs, with $\kappa=1$, have the smallest variance among them. The excess of the real Gaussian is $2\sum_iA_{ii}^2$. It also makes the Gaussian variance depend on a shift $A\to A+c\,\mathbf 1$, whereas signs and phases add the known number $nc$ to $X$ without noise.

Between signs and phases, Eqs.~\eqref{master} and \eqref{phase} give
\begin{equation}
V_{\rm sign}-V_{\rm phase}=\sum_{i\ne j}\operatorname{Re}A_{ij}^2 .
\end{equation}
For real symmetric $A$ the right side is $\sum_{i\ne j}A_{ij}^2=V_{\rm phase}$, so phases halve the variance per vector. For complex Hermitian $A$ the difference can have either sign. Take $A=S+iK$ with
\begin{equation}
S=\begin{pmatrix}2&1&0&-1\\1&3&2&0\\0&2&1&1\\-1&0&1&4\end{pmatrix},\quad
K=\begin{pmatrix}0&2&-1&0\\-2&0&1&1\\1&-1&0&3\\0&-1&-3&0\end{pmatrix}.
\end{equation}
The squared off-diagonal entries sum to $2(1+1+4+1)=14$ for $S$ and $2(4+1+1+1+9)=32$ for $K$. Signs have variance $2\cdot14=28$ and phases $14+32=46$. Here signs are better, because they do not see the imaginary part.

The same matrices show what happens for a real but nonsymmetric matrix $B=S+K$. With real $z$ the number $z^TKz$ equals its own transpose $z^TK^Tz=-z^TKz$ and vanishes. The sign variance is therefore that of the symmetric part $S$, namely 28. Inserting the entries of $B$ itself into the formula would give $2(14+32)=92$. The cross terms in this sum cancel because $S_{ij}K_{ij}$ changes sign under exchange of $i$ and $j$.

The gain from phases must also be set against their cost. Let $A$ be real symmetric and $z=c+id$ with real vectors $c,d$. Then
\begin{equation}
z^\dagger Az=c^TAc+d^TAd+i\left(c^TAd-d^TAc\right)=c^TAc+d^TAd ,
\end{equation}
since the bracket vanishes by symmetry. One phase vector needs two products of $A$ with a real vector. Half the variance at twice the cost is a tie with signs. The tie persists in a code that uses complex arithmetic: two sign vectors $c,d$ can be packed into $z=(c+id)/\sqrt2$, and one complex product then returns the average of their two estimates, with variance $V_{\rm sign}/2=V_{\rm phase}$ (14 for the matrix $S$). Phases gain a factor of 2 only over a code that applies a complex product to a single sign vector. When $A$ is built from a complex Hamiltonian, a sign vector generally becomes complex on the first application of $H$; both kinds of vector then cost about the same, and the variance per vector decides.

\section{Averages, error bars and conditions}

With $R$ independent vectors one uses the mean $\bar X=R^{-1}\sum_rX_r$. The variances of independent numbers add, so with $V=\operatorname{Var}X$,
\begin{equation}
\operatorname{Var}\bar X=\frac1{R^2}\,RV=\frac VR .
\label{mean}
\end{equation}
The standard error is $\sqrt{V/R}$. In an application $V$ is unknown and is estimated from the same data. With $\mu=\operatorname{tr}A$,
\begin{equation}
\sum_r(X_r-\bar X)^2=\sum_r(X_r-\mu)^2-R(\bar X-\mu)^2 ,
\end{equation}
whose mean is $RV-R\,(V/R)=(R-1)V$. Division by $R-1$ thus gives an unbiased estimate of $V$.

Three conditions deserve attention.

First, the variance formula relies on the factorization of averages of up to four entries, which independence guarantees but mere lack of correlation does not, whereas the mean needs only $E(z_i^*z_j)=\delta_{ij}$. Let $z$ be one of the four columns
\begin{equation}
(1,1,1,1),\;(1,-1,1,-1),\;(1,1,-1,-1),\;(1,-1,-1,1),
\end{equation}
chosen with equal probability and multiplied by a random overall sign. The entries have mean zero and are uncorrelated, but they are not independent. For the matrix $S$ the four values of $X$ are 16, 4, 12 and 8. Their mean is $10=\operatorname{tr}S$, and their variance is $(36+36+4+4)/4=20$, not 28.

Second, if $A$ is applied approximately, for instance through a truncated polynomial of the Hamiltonian, the result is unbiased for the trace of the approximate matrix. More random vectors do not remove that systematic error.

Third, a nonlinear function of an unbiased estimate is in general biased. For the square, Eq.~\eqref{mean} gives $E\bar X^2=\mu^2+V/R$. A self-consistent calculation, in which noisy densities determine the next Hamiltonian, can acquire a bias in this way even though each trace at fixed Hamiltonian has none.

\section{Electron number of a tight-binding chain}

Consider an open chain of $N=100$ sites with spinless, noninteracting electrons, one orbital per site, and
\begin{equation}
H_{j,j+1}=H_{j+1,j}=-t,\qquad t=1\ \text{eV},
\end{equation}
all other entries being zero. At zero temperature and half filling the lowest $N/2$ orbitals are occupied. The density matrix $P$ is the projector onto them, and $\operatorname{tr}P=50$ is the electron number. This trace is known beforehand, which makes the noise easy to judge.

Because $P$ is Hermitian and $P^2=P$,
\begin{equation}
\sum_{ij}|P_{ij}|^2=\operatorname{tr}P^2=\operatorname{tr}P=\frac N2 .
\label{proj}
\end{equation}
To divide this sum into diagonal and off-diagonal parts, let $\Gamma$ be diagonal with entries $(-1)^j$. Hopping connects sites of opposite sign, so $\Gamma H\Gamma=-H$, and $\Gamma$ turns an orbital of energy $\varepsilon$ into one of energy $-\varepsilon$. There is no level at zero for even $N$. Such an orbital would satisfy $\psi_2=0$ at the first site and $\psi_{j-1}+\psi_{j+1}=0$ inside, so all even-site amplitudes vanish. The last site requires $\psi_{N-1}=0$, so all odd-site amplitudes vanish too. Hence the occupied orbitals are those of negative energy, $\Gamma$ maps them onto the empty ones, and $\Gamma P\Gamma=\mathbf 1-P$. In components,
\begin{equation}
(-1)^{i+j}P_{ij}=\delta_{ij}-P_{ij}.
\end{equation}
For $i=j$ this gives $P_{ii}=1/2$. For $i\ne j$ at even distance it gives $P_{ij}=0$. The diagonal part of Eq.~\eqref{proj} is $N/4=25$, and the off-diagonal part is the remaining 25, all of it at odd distances.

Because $H$ is real symmetric, its eigenvectors can be chosen real, so $P$ and $PH$ are real and $\operatorname{Re}P_{ij}=P_{ij}$ in the formulas for real laws. The variances for one vector follow:
\begin{align}
V_{\rm sign}&=2\cdot25=50, & V_{\rm Gauss}&=2\cdot50=100,\\
V_{\rm phase}&=25, & V_{\rm cGauss}&=50 .
\end{align}
In a simulation with 20\,000 pseudorandom vectors of each kind, the sample variances were 50.1, 99.4, 25.0 and 49.3 in the same order.

A standard error of 1\,\% of the electron number is $0.01\cdot50=0.5$, so $R=V/0.5^2$. This requires 200 sign vectors, 400 real Gaussian vectors, 100 phase vectors or 200 complex Gaussian vectors. Counted in products of $P$ with a real vector, the costs are 200, 400, 200 and 400. Signs and phases tie, and both Gaussian choices cost twice as much.

For signs the relative error of one vector is
\begin{equation}
\frac{\sqrt{N/2}}{N/2}=\sqrt{\frac2N},
\end{equation}
which is 31.6\,\% for $N=20$, 14.1\,\% for $N=100$ and 7.1\,\% for $N=400$. At fixed relative error the number of vectors falls as $1/N$; at fixed absolute error it grows as $N$. For any projector with $N_e=\operatorname{tr}P$, Eqs.~\eqref{sign} and \eqref{proj} give $V_{\rm sign}\le2N_e$, so the standard deviation of one sign vector, divided by $N_e$, is at most $\sqrt{2/N_e}$. A trace that is small through cancellation has no such protection.

\section{Band energy}

The sum of occupied orbital energies is $\operatorname{tr}PH$. The matrix $PH$ is Hermitian because $P$ is built from eigenvectors of $H$ and commutes with it. Numerical diagonalization gives $\operatorname{tr}PH=-63.30$~eV. The sum of squares follows from the symmetry of the spectrum, by which the occupied levels carry half of $\operatorname{tr}H^2$:
\begin{equation}
\sum_{ij}|(PH)_{ij}|^2=\sum_{\rm occ}\varepsilon^2=\tfrac12\operatorname{tr}H^2=\tfrac12\cdot2(N-1)t^2=99\ \text{eV}^2 .
\end{equation}
From the computed matrix, 40.16~eV$^2$ of this lies on the diagonal and 58.84~eV$^2$ off it. The variances are 117.7~eV$^2$ for signs, 198~eV$^2$ for real Gaussians, 58.8~eV$^2$ for phases and 99~eV$^2$ for complex Gaussians. One sign vector thus has a standard deviation of $\sqrt{117.7}\approx10.8$~eV, about 17\,\% of the magnitude of the band energy.

\section{Dependence on the phases of the basis}

Give the hopping a phase, $H_{j+1,j}=-te^{i\phi}$ and $H_{j,j+1}=-te^{-i\phi}$. With $D$ diagonal and $D_{jj}=e^{i\phi j}$, the new Hamiltonian is $DHD^\dagger$. On an open chain this is merely a change of the phases of the basis orbitals. Energies and traces stay the same, while
\begin{equation}
P_{ij}\to e^{i\phi(i-j)}P_{ij},\qquad (PH)_{ij}\to e^{i\phi(i-j)}(PH)_{ij}.
\end{equation}
The moduli do not change, so neither does the variance for phase vectors. For signs, Eq.~\eqref{sign} becomes
\begin{equation}
V_{\rm sign}(\phi)=2\sum_{i\ne j}A_{ij}^2\cos^2[\phi(i-j)],
\label{gauge}
\end{equation}
where $A$ is $P$ or $PH$ at $\phi=0$. For the electron number only odd distances occur. At $\phi=\pi/4$ the squared cosine is $1/2$ for all of them, and the variance falls from 50 to 25, the value for phases. At $\phi=\pi/2$ it is zero. The off-diagonal entries of $P$ are then imaginary, the pair terms in Eq.~\eqref{split} cancel, and every sign vector returns the electron number 50 without error.

The band energy benefits only in part. Write $P=\tfrac12\mathbf 1+Q$, where $Q$ connects odd distances. Then
\begin{equation}
PH=\tfrac12H+QH .
\end{equation}
The first part connects nearest neighbours, and its squared entries sum to $2(N-1)t^2/4=49.5$~eV$^2$. The second combines an odd distance with one more hop and so connects even distances; its off-diagonal squares sum to the remaining 9.34~eV$^2$. At $\phi=\pi/2$ the squared cosine in Eq.~\eqref{gauge} is 0 for odd and 1 for even distances. The variance drops by $2\cdot49.5=99$~eV$^2$, from 117.7 to 18.7~eV$^2$. A sample of 5000 sign vectors gave 18.0~eV$^2$.

For an implementation with complex Hamiltonians, this means that the error bar obtained with signs depends on the phase convention of the basis, although the physical system does not. Phase vectors remove that dependence. Signs can do better when the convention makes the important off-diagonal entries imaginary, but an advantage found for one observable need not carry over in full to another.
